# Debugging a numerical check: Double excitations, Fock admixture and the exact-exchange kernel

```python
"""
Result under test: static hybrids give one response pole per single excitation;
the exact-exchange (EXX) kernel gives no double excitation; the kernel pole that
carries a double begins at second order in the interaction.

Symbols: z = omega^2; chi(z) = sum_k 2 E_k m_k^2/(z - E_k^2), with E_k excitation
energies and m_k = <0|op|k>; strength = 2 E_k m_k^2; f_Hxc = 1/chi_s - 1/chi.
lam scales the interaction while the density is held fixed (lam = 0: Kohn-Sham).
Two-site model: hopping t, repulsion U, potential difference Delta,
op = (n1 - n2)/2, c = <op>, s2 = 1 - c^2, w = Kohn-Sham gap.
Four-site chain: two same-spin electrons, op = (n1 - n2 - n3 + n4)/2.
All energies are in eV.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eig
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]


def spectrum(ham, op):
    energy, vec = np.linalg.eigh(ham)
    return energy[1:] - energy[0], (vec[:, 0] @ op @ vec)[1:]


def ground_value(ham, op):
    vec = np.linalg.eigh(ham)[1][:, 0]
    return vec @ op @ vec


def chi(z, energy, amp):
    return np.sum(2 * energy * amp**2 / (z - energy**2))


def potential_for_density(h0, inter, op, target, lam):
    return brentq(lambda b: ground_value(h0 + lam * inter + b * op, op) - target,
                  -50, 50, xtol=1e-13, rtol=1e-14)


def spectrum_fixed_density(h0, inter, op, target, lam):
    b = potential_for_density(h0, inter, op, target, lam)
    return spectrum(h0 + lam * inter + b * op, op)


def first_order_kernel(h0, inter, op, target, z, step=1e-3):
    """Derivative of -1/chi with respect to lam, from exact diagonalization."""
    plus = chi(z, *spectrum_fixed_density(h0, inter, op, target, step))
    minus = chi(z, *spectrum_fixed_density(h0, inter, op, target, -step))
    return (1 / minus - 1 / plus) / (2 * step)


def mean_field_poles(h_bare, pair, op, n_occ, spin, fock_part, local):
    """Poles of the numerically linearized equation i d(rho)/dt = [h(rho), rho]."""
    def mean_h(rho):
        n = spin * np.diag(rho)
        pot = pair @ n - (1 - fock_part) * local * np.cbrt(n)
        return h_bare + np.diag(pot) - fock_part * pair * rho

    def projector(h):
        orb = np.linalg.eigh(h)[1][:, :n_occ]
        return orb @ orb.T

    def flow(rho):
        h = mean_h(rho)
        return h @ rho - rho @ h

    rho = projector(h_bare)
    for _ in range(400):
        rho = 0.5 * rho + 0.5 * projector(mean_h(rho))
    rho = projector(mean_h(rho))
    assert np.abs(flow(rho)).max() < 1e-10
    size, step = len(rho), 1e-5
    jac = np.zeros((size**2, size**2))
    for k in range(size**2):
        unit = np.zeros(size**2)
        unit[k] = step
        unit = unit.reshape(size, size)
        jac[:, k] = ((flow(rho + unit) - flow(rho - unit)) / (2 * step)).ravel()
    val, left, right = eig(jac, left=True, right=True)
    drive = (op @ rho - rho @ op).ravel()
    poles = []
    for k in range(size**2):
        if val[k].real > 1e-3:
            lk, rk = left[:, k].conj(), right[:, k]
            weight = spin * (op.ravel() @ rk) * (lk @ drive) / (lk @ rk)
            if abs(weight) > 1e-6:
                poles.append(val[k].real)
    return np.sort(poles), rho


# ---------------- two-site model, singlet basis |20>, |11>, |02> ----------------
t, U, Delta = 1.0, 1.0, -2.0
r2 = np.sqrt(2)
kin = -r2 * t * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], float)
rep = U * np.diag([1.0, 0.0, 1.0])
op2 = np.diag([1.0, 0.0, -1.0])
c = ground_value(kin + rep + Delta * op2, op2)
s2 = 1 - c**2
E, m = spectrum(kin + rep + Delta * op2, op2)
Delta_s = potential_for_density(kin, rep, op2, c, 0.0)
w = np.sqrt(Delta_s**2 + 4 * t**2)
Es, ms = spectrum(kin + Delta_s * op2, op2)
assert np.allclose(Es, [w, 2 * w], atol=1e-9)
assert abs(ms[1]) < 1e-9 and np.all(m**2 > 1e-4)
assert abs(2 * Es[0] * ms[0]**2 - w * s2) < 1e-9

# static response from finite potential changes fixes the sign and the factor
d = 1e-4
slope = (ground_value(kin + rep + (Delta + d) * op2, op2)
         - ground_value(kin + rep + (Delta - d) * op2, op2)) / (2 * d)
assert abs(slope - chi(0.0, E, m)) < 1e-6

# the first-order kernel is the static number U at every frequency
for omega in (0.0, 0.7, 1.5, 4.0):
    assert abs(first_order_kernel(kin, rep, op2, c, omega**2) - U) < 1e-4
exx_pole = np.sqrt(w**2 + U * w * s2)


def kernel_pole(energy, amp):
    R = 2 * energy * amp**2
    e2 = energy**2
    position = (R[0] * e2[1] + R[1] * e2[0]) / R.sum()
    return R[0] * R[1] * (e2[1] - e2[0])**2 / R.sum()**3, position


G, z0 = kernel_pole(E, m)
R = 2 * E * m**2
for omega in (0.5, 3.3, 6.5):
    z = omega**2
    direct = 1 / chi(z, Es, ms) - 1 / chi(z, E, m)
    linear = (z - w**2) / (w * s2) - (z + z0 - np.sum(E**2)) / R.sum()
    assert abs(direct - linear - G / (z - z0)) < 1e-7

# orders in the interaction
G_lead = 9 * U**2 * c**2 * w
lam_small = 1e-3
e_small, m_small = spectrum_fixed_density(kin, rep, op2, c, lam_small)
assert abs(abs(m_small[1]) / lam_small / (U * s2 * abs(c) / (2 * w)) - 1) < 1e-2
G_small, z_small = kernel_pole(e_small, m_small)
assert abs(G_small / lam_small**2 / G_lead - 1) < 1e-2
assert abs(z_small / (4 * w**2) - 1) < 1e-2
fc, shift = [], []
for lam in (1e-2, 5e-3):
    el, ml = spectrum_fixed_density(kin, rep, op2, c, lam)
    fc.append(1 / chi(1.0, Es, ms) - 1 / chi(1.0, el, ml) - lam * U)
    shift.append(el[0] - np.sqrt(w**2 + lam * U * w * s2))
assert abs(fc[0] / fc[1] - 4) < 0.2
assert abs(shift[0] / shift[1] - 4) < 0.2

# Fock admixture
bare2 = np.array([[Delta / 2, -t], [-t, -Delta / 2]])
hybrid2 = {}
for a in (0.0, 0.25, 1.0):
    hybrid2[a], rho = mean_field_poles(bare2, U * np.eye(2), np.diag([0.5, -0.5]),
                                       1, 2, a, U / 3)
    assert len(hybrid2[a]) == 1
c_hf = rho[0, 0] - rho[1, 1]
w_hf = np.sqrt((Delta + U * c_hf)**2 + 4 * t**2)
assert abs(hybrid2[1.0][0] - np.sqrt(w_hf**2 + U * w_hf * (1 - c_hf**2))) < 1e-6

# ---------------- four-site chain, two same-spin electrons ----------------
hop, outer, V = 1.0, 1.0, 0.2
h_s = np.diag([outer, 0, 0, outer]) - hop * (np.eye(4, k=1) + np.eye(4, k=-1))
op1 = np.diag([0.5, -0.5, -0.5, 0.5])
pair4 = np.array([[0 if i == j else V / abs(i - j) for j in range(4)]
                  for i in range(4)], float)
dets = list(combinations(range(4), 2))
T = np.zeros((16, 6))
for k, (i, j) in enumerate(dets):
    T[4 * i + j, k], T[4 * j + i, k] = 1 / r2, -1 / r2


def two_body_space(one):
    return T.T @ (np.kron(one, np.eye(4)) + np.kron(np.eye(4), one)) @ T


H0, op4 = two_body_space(h_s), two_body_space(op1)
W4 = np.diag([pair4[i, j] for i, j in dets])
target4 = ground_value(H0, op4)

# first-order perturbation theory at fixed density
e0, C = np.linalg.eigh(H0)
O, Wk = C.T @ op4 @ C, C.T @ W4 @ C
gap = e0[1:] - e0[0]
u_hx = np.sum(O[0, 1:] * Wk[0, 1:] / gap) / np.sum(O[0, 1:]**2 / gap)
P = Wk - u_hx * O
dE = np.diag(P) - P[0, 0]
dm = np.zeros(6)
for k in range(1, 6):
    dm[k] = sum(P[0, j] / (e0[0] - e0[j]) * O[j, k] for j in range(1, 6))
    dm[k] += sum(O[0, j] * P[j, k] / (e0[k] - e0[j]) for j in range(6) if j != k)
single = [k for k in range(1, 6) if abs(O[0, k]) > 1e-9]
assert len(single) == 2
om = np.array([e0[k] - e0[0] for k in single])
amp = np.array([O[0, k] for k in single])
A = 2 * om * amp**2
c1 = np.array([2 * dE[k] for k in single]) * amp**2
c1 = c1 + 4 * om * amp * np.array([dm[k] for k in single])
c2 = 4 * om**2 * amp**2 * np.array([dE[k] for k in single])
double_ks = e0[5] - e0[0]
assert abs(double_ks - om.sum()) < 1e-9


def chi_s(z):
    return np.sum(A / (z - om**2))


def H1(z):
    return np.sum(c1 / (z - om**2) + c2 / (z - om**2)**2)


freqs = (0.0, 1.5, 2.3, 3.5)
f_values = []
for omega in freqs:
    f = H1(omega**2) / chi_s(omega**2)**2
    numeric = first_order_kernel(H0, W4, op4, target4, omega**2)
    assert abs(f - numeric) < 1e-3 * max(abs(f), 0.1)
    f_values.append(f)
assert max(f_values) - min(f_values) > 1e-2


def exx_poles(lam):
    p = [np.poly1d([1.0, -x**2]) for x in om]
    den = np.poly1d([0.0])
    for q in (0, 1):
        den = den + (A[q] - lam * c1[q]) * p[q] * p[1 - q]**2
        den = den - lam * c2[q] * p[1 - q]**2
    num = A[0] * p[1] + A[1] * p[0]
    roots = den.roots
    assert len(roots) == 3 and np.abs(roots.imag).max() < 1e-9
    roots = np.sort(roots.real)
    return roots, num(roots)**2 / den.deriv()(roots)


z_star = (A[0] * om[1]**2 + A[1] * om[0]**2) / A.sum()
dchi = -np.sum(A / (z_star - om**2)**2)
roots_s, str_s = exx_poles(lam_small)
k = int(np.argmin(np.abs(roots_s - z_star)))
assert abs((roots_s[k] - z_star) / (lam_small * H1(z_star) / dchi) - 1) < 2e-2
assert abs(str_s[k] / (lam_small**2 * H1(z_star)**2 / dchi) - 1) < 2e-2

roots4, str4 = exx_poles(1.0)
assert np.sum(str4 < 0) == 1 and str4[1] < 0
assert np.all(np.abs(np.sqrt(roots4) - double_ks) > 1.0)

b4 = potential_for_density(H0, W4, op4, target4, 1.0)
E4, m4 = spectrum(H0 + W4 + b4 * op4, op4)
bright = m4**2 > 1e-10
assert np.sum(bright) == 3
m_d = spectrum_fixed_density(H0, W4, op4, target4, lam_small)[1][-1]
assert abs(abs(m_d) / (lam_small * abs(dm[5])) - 1) < 2e-2

hybrid4 = {}
for a in (0.0, 0.25, 1.0):
    hybrid4[a], _ = mean_field_poles(h_s + b4 * op1, pair4, op1, 2, 1, a, V / 3)
    assert len(hybrid4[a]) == 2

# ---------------- report ----------------
print("TWO-SITE MODEL")
print(f"t, U, Delta = {t:.1f}, {U:.1f}, {Delta:.1f} eV")
print(f"c = {c:.5f}, s^2 = {s2:.5f} (no unit)")
print(f"Kohn-Sham Delta_s = {Delta_s:.5f} eV, gap w = {w:.5f} eV")
print(f"Kohn-Sham double 2w = {2*w:.5f} eV, amplitude {abs(ms[1]):.1e}")
print(f"exact excitations = {E[0]:.5f}, {E[1]:.5f} eV")
print(f"exact strengths = {R[0]:.5f}, {R[1]:.5f} eV")
print(f"Kohn-Sham strength w s^2 = {w*s2:.5f} eV")
print(f"leading-order strength of double = {U**2*s2**2*c**2/w:.5f} eV")
print(f"EXX pole on exact Kohn-Sham system = {exx_pole:.5f} eV")
print(f"exact double = {E[1]/HARTREE:.5f} hartree")
print(f"EXX pole = {exx_pole/HARTREE:.5f} hartree")
for a in hybrid2:
    print(f"Fock fraction {a:.2f}: {len(hybrid2[a])} pole, {hybrid2[a][0]:.5f} eV")
print(f"kernel pole position sqrt(z0) = {np.sqrt(z0):.5f} eV")
print(f"kernel pole strength G = {G:.5f} eV^3")
print(f"leading-order 9 U^2 c^2 w = {G_lead:.5f} eV^3")
for lam in (1.0, 0.5, 0.1, 0.01):
    g_l = kernel_pole(*spectrum_fixed_density(kin, rep, op2, c, lam))[0]
    print(f"lam = {lam:.2f}: G = {g_l:.4e} eV^3, G/lam^2 = {g_l/lam**2:.5f} eV^3")
print(f"f_c at 1 eV, lam 0.01 and 0.005: {fc[0]:.4e}, {fc[1]:.4e} eV")
print(f"their ratio = {fc[0]/fc[1]:.4f}")
print("FOUR-SITE CHAIN, EVEN CHANNEL")
print(f"hopping, outer energy, V = {hop:.1f}, {outer:.1f}, {V:.1f} eV")
print(f"Kohn-Sham singles = {om[0]:.5f}, {om[1]:.5f} eV")
print(f"Kohn-Sham strengths = {A[0]:.5f}, {A[1]:.5f} eV")
print(f"Kohn-Sham double = {double_ks:.5f} eV")
print(f"zero of chi_s at omega = {np.sqrt(z_star):.5f} eV")
for omega, f in zip(freqs, f_values):
    print(f"f_Hx at omega {omega:.1f} eV = {f:.5f} eV")
for e, a in zip(E4[bright], m4[bright]):
    print(f"exact pole {e:.5f} eV, strength {2*e*a*a:.4e} eV")
for z, strength in zip(roots4, str4):
    print(f"EXX pole {np.sqrt(z):.5f} eV, strength {strength:.4e} eV")
for a in hybrid4:
    x = hybrid4[a]
    print(f"Fock fraction {a:.2f}: {len(x)} poles, {x[0]:.5f}, {x[1]:.5f} eV")
print("all assertions hold")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 239, in <module>
    roots_s, str_s = exx_poles(lam_small)
                     ^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 228, in exx_poles
    den = den + (A[q] - lam * c1[q]) * p[q] * p[1 - q]**2
                ~~~~~~~~~~~~~~~~~~~~~~~~~~~~^~~~~~~~~~~~~
ValueError: operands could not be broadcast together with shapes (2,) (3,)
```

The author's reading of the failure: The fault was in the program, not in the physics. A numpy number written to the left of a numpy polynomial turns the polynomial into a plain coefficient array, so a product that builds the denominator of the exact-exchange response failed. The numerator, which the run did not reach, would also have become a plain array, which cannot be evaluated as a polynomial. Each polynomial now stands to the left of its numerical factor, which keeps it a polynomial. No formula, parameter, tested quantity or tolerance is changed.

The change:

```diff
@@ -223,10 +223,12 @@
 
 def exx_poles(lam):
+    # each polynomial stands left of its numerical factor, so it stays a polynomial
     p = [np.poly1d([1.0, -x**2]) for x in om]
     den = np.poly1d([0.0])
     for q in (0, 1):
-        den = den + (A[q] - lam * c1[q]) * p[q] * p[1 - q]**2
-        den = den - lam * c2[q] * p[1 - q]**2
-    num = A[0] * p[1] + A[1] * p[0]
+        other_squared = p[1 - q] * p[1 - q]
+        den = den + p[q] * other_squared * float(A[q] - lam * c1[q])
+        den = den - other_squared * float(lam * c2[q])
+    num = p[1] * float(A[0]) + p[0] * float(A[1])
     roots = den.roots
     assert len(roots) == 3 and np.abs(roots.imag).max() < 1e-9
```

Output now:

```
TWO-SITE MODEL
t, U, Delta = 1.0, 1.0, -2.0 eV
c = 0.55905, s^2 = 0.68747 (no unit)
Kohn-Sham Delta_s = -1.34851 eV, gap w = 2.41215 eV
Kohn-Sham double 2w = 4.82430 eV, amplitude 1.1e-16
exact excitations = 2.65647, 5.76753 eV
exact strengths = 1.59832, 0.04192 eV
Kohn-Sham strength w s^2 = 1.65827 eV
leading-order strength of double = 0.06123 eV
EXX pole on exact Kohn-Sham system = 2.73436 eV
exact double = 0.21195 hartree
EXX pole = 0.10049 hartree
Fock fraction 0.00: 1 pole, 2.88244 eV
Fock fraction 0.25: 1 pole, 2.84433 eV
Fock fraction 1.00: 1 pole, 2.76573 eV
kernel pole position sqrt(z0) = 5.70917 eV
kernel pole strength G = 10.42848 eV^3
leading-order 9 U^2 c^2 w = 6.78493 eV^3
lam = 1.00: G = 1.0428e+01 eV^3, G/lam^2 = 10.42848 eV^3
lam = 0.50: G = 2.1045e+00 eV^3, G/lam^2 = 8.41795 eV^3
lam = 0.10: G = 7.0800e-02 eV^3, G/lam^2 = 7.08000 eV^3
lam = 0.01: G = 6.8137e-04 eV^3, G/lam^2 = 6.81372 eV^3
f_c at 1 eV, lam 0.01 and 0.005: -8.7446e-06, -2.1782e-06 eV
their ratio = 4.0147
FOUR-SITE CHAIN, EVEN CHANNEL
hopping, outer energy, V = 1.0, 1.0, 0.2 eV
Kohn-Sham singles = 2.00000, 2.82843 eV
Kohn-Sham strengths = 1.00000, 0.70711 eV
Kohn-Sham double = 4.82843 eV
zero of chi_s at omega = 2.51856 eV
f_Hx at omega 0.0 eV = 0.01860 eV
f_Hx at omega 1.5 eV = 0.04906 eV
f_Hx at omega 2.3 eV = 0.66965 eV
f_Hx at omega 3.5 eV = 0.06158 eV
exact pole 2.03430 eV, strength 1.0642e+00 eV
exact pole 2.86855 eV, strength 6.5061e-01 eV
exact pole 4.83219 eV, strength 1.8180e-05 eV
EXX pole 2.03880 eV, strength 1.0863e+00 eV
EXX pole 2.45513 eV, strength -4.2171e-02 eV
EXX pole 2.86199 eV, strength 6.7107e-01 eV
Fock fraction 0.00: 2 poles, 1.94810, 2.86348 eV
Fock fraction 0.25: 2 poles, 1.96951, 2.86359 eV
Fock fraction 1.00: 2 poles, 2.03458, 2.86849 eV
all assertions hold
```
